# How Alternating Half-Reactions Forget the Starting Surface in Atomic Layer Deposition

Q: Atomic layer deposition alternates two doses, and after some cycles every cycle is said to add the same thickness. Why should it settle at all? If neither dose finishes its reaction, I would expect the errors to pile up.

A: Take a surface with a fixed number of exchange sites, each ending either in OH or in a methyl group. Dose A, a metal precursor, turns OH sites into methyl sites and deposits metal. Dose B, water, turns methyl sites back into OH sites. Purges separate the doses, and nothing happens during a purge.

Let $u_n$ be the methyl fraction just before dose A of cycle $n$, with $n=0$ for the first cycle. Suppose that dose A converts a fraction $a$ of the OH sites it finds, and dose B a fraction $b$ of the methyl sites it finds. The assumption that matters is that $a$ and $b$ do not depend on how many such sites there are. The sites are also alike, and the doses are repeated unchanged.

Before dose A the OH fraction is $1-u_n$. A fraction $1-a$ of it survives, so the methyl fraction after dose A is

$$v_n=1-(1-a)(1-u_n)=a+(1-a)u_n .$$

Dose B leaves a fraction $1-b$ of these methyl sites:

$$u_{n+1}=(1-b)v_n=(1-b)\left[a+(1-a)u_n\right].$$

This is the cycle map. It is a straight line in $u_n$.

Q: A straight line may still lead away from its fixed point. What happens to an error?

A: Give two surfaces the same doses but different starts, $u_n$ and $u'_n$. The constant $a$ cancels on subtraction:

$$v_n-v'_n=(1-a)(u_n-u'_n),$$
$$u_{n+1}-u'_{n+1}=(1-b)(v_n-v'_n)=(1-a)(1-b)(u_n-u'_n).$$

Now let the primed surface be the periodic one, with $u'_n=u^*$ in every cycle. Then

$$u_n-u^*=L^n(u_0-u^*),\qquad L=(1-a)(1-b).$$

Since $a$ and $b$ lie between 0 and 1, so does $L$. Errors do not pile up, because each dose acts on whatever sites are available: a surface with too many OH sites loses more of them in dose A. As $L$ is not negative, the departure keeps its sign and the coverage does not overshoot.

If $a=b=0$, then $L=1$ and nothing relaxes, since nothing reacts. If just one of the fractions is zero, the surface relaxes towards a state without growth.

Q: You assumed that a periodic state exists. Where is it, and how fast does the film grow there?

A: Set $u_{n+1}=u_n=u^*$ in the map and collect the terms in $u^*$:

$$u^*\left[1-(1-a)(1-b)\right]=a(1-b).$$

The bracket is $1-(1-a-b+ab)=a+b-ab$, which is also $1-L$. Unless both fractions vanish, we may divide by it:

$$u^*=\frac{a(1-b)}{a+b-ab}.$$

Metal arrives in dose A alone. Let $g_n$ be the fraction of all sites exchanged in that dose, so $g_n=a(1-u_n)$. For the periodic state,

$$1-u^*=\frac{a+b-ab-a+ab}{a+b-ab}=\frac{b}{a+b-ab},$$
$$g^*=a(1-u^*)=\frac{ab}{a+b-ab}.$$

For nonzero $a$ and $b$, the reciprocal is easier to read:

$$\frac1{g^*}=\frac1a+\frac1b-1 .$$

The two doses enter symmetrically, although only one brings metal. A weak water dose limits growth because it reopens few sites for the precursor. If both fractions are small, $g^*\approx ab/(a+b)$ and $L\approx1-a-b$, so relaxation takes about $1/(a+b)$ cycles.

Q: I measure thickness, not methyl coverage. Does the same factor govern what I see?

A: It governs the growth per cycle. Subtract $g^*=a(1-u^*)$ from $g_n=a(1-u_n)$:

$$g_n-g^*=-a(u_n-u^*)=-aL^n(u_0-u^*).$$

The minus sign says that excess methyl coverage means too little growth. The accumulated thickness behaves differently. Its departure from steady growth, counted in full exchanges, is a geometric sum:

$$\sum_{n=0}^{\infty}(g_n-g^*)=-\frac{a(u_0-u^*)}{1-L}
=\frac{a(u^*-u_0)}{a+b-ab}.$$

This offset is permanent. "Any departure shrinks" is therefore true of the coverage and the growth per cycle, but not of the total thickness.

The offset is bounded, however. An all-OH start has $u_0=0$ and an all-methyl start has $u_0=1$. Their final difference is $a/(a+b-ab)$ full exchanges, which cannot exceed one because $b-ab=b(1-a)$ is not negative.

Q: The algebra is clear, but I do not see the mechanism. What carries the memory?

A: Follow one site. Let $a$ be the probability that dose A would convert it if it were OH, and $b$ the probability that dose B would convert it if it were methyl. Let the two events be independent.

If B is effective, the site ends the cycle as OH, whatever it was before. If B is ineffective but A is effective, it ends as methyl, whatever it was before. If neither is effective, it keeps its old termination. That last case has probability $(1-a)(1-b)=L$, so $L$ is the fraction of sites that still remember the start of the cycle.

It follows that one complete half-reaction is enough to erase the memory. If $b=1$, every site is OH after the water dose, and $L=0$ even when $a$ is small. The growth is then $g^*=a$, which may lie far below a full exchange. Constant growth per cycle does not show that both doses are saturated.

Q: My doses drift from cycle to cycle. Does the argument survive?

A: In a modified form. With changing doses there is in general no fixed periodic state to approach, but two surfaces with the same dose history still approach each other. The subtraction above holds in each cycle with that cycle's own fractions, so after $n$ cycles

$$u_n-u'_n=(u_0-u'_0)\prod_{j=0}^{n-1}(1-a_j)(1-b_j).$$

The starting surface is forgotten if this product tends to zero. The growth itself continues to follow the drifting doses.

Q: And where do $a$ and $b$ come from? I set pressures and times, not fractions.

A: Let $x$ be the fraction of sites open to the dose in progress: OH during A, methyl during B. If each open site reacts at a rate $k(t)$ independent of its neighbours, then

$$\frac{dx}{dt}=-k(t)x,\qquad \frac{x_{\rm end}}{x_{\rm start}}=e^{-K},\qquad K=\int k\,dt .$$

The left-hand ratio is the unconverted fraction. Hence

$$a=1-e^{-K_A},\quad b=1-e^{-K_B},\quad L=e^{-(K_A+K_B)} .$$

The memory depends on the sum of the exposures $K_A$ and $K_B$, whereas the growth depends on both separately.

The rate follows from the flux $F$ of molecules striking the surface. For a gas of number density $n_g$ and molecular mass $M$, average the inward velocity over the Maxwell distribution:

$$F=n_g\sqrt{\frac{M}{2\pi k_BT}}\int_0^\infty v\,e^{-Mv^2/2k_BT}dv
=n_g\sqrt{\frac{k_BT}{2\pi M}} .$$

The integral equals $k_BT/M$, which gives the last form. With $n_g=p/k_BT$,

$$F=\frac{p}{\sqrt{2\pi Mk_BT}} .$$

Let $s$ be the reaction probability on a fully open surface, $N$ the number of sites per area, and $m$ the number of sites converted by one reacting molecule. Then $k=msF/N$.

Q: What is $m$ for a real precursor?

A: Take trimethylaluminium, Al(CH$_3$)$_3$. If a molecule reacts with $m$ OH groups, it releases $m$ methyl groups as methane and keeps $3-m$. The number of sites is conserved if the average $m$ equals $3-m$, which gives $m=1.5$. I keep this average at every coverage. That is an assumption: a molecule that needs two neighbouring OH groups finds fewer such pairs as OH is used up. In the water dose each methyl group is replaced by one OH group, which brings one oxygen atom. That makes 1.5 oxygen atoms per aluminium atom, the composition of Al$_2$O$_3$. One water molecule converts one site, so $m=1$ in dose B.

Q: Then put in numbers, and choose doses that do not saturate.

A: I take alumina growth at 450 K with rough typical material parameters and deliberately small doses. There are $N=6.0$ sites per nm$^2$, and the film density is 3.0 g/cm$^3$. The precursor has a pressure of 0.02 Torr, a dose time of 0.10 s and $s=10^{-3}$. Water has 0.03 Torr, 0.30 s and $s=10^{-4}$.

The flux formula gives $3.90\times10^4$ precursor molecules and $1.170\times10^5$ water molecules per nm$^2$ and second. Therefore

$$k_A=\frac{1.5\times10^{-3}\times3.90\times10^4}{6.0}=9.75\ {\rm s^{-1}},$$
$$k_B=\frac{10^{-4}\times1.170\times10^5}{6.0}=1.95\ {\rm s^{-1}} .$$

Multiplying by the dose times gives $K_A=0.975$ and $K_B=0.585$, hence $a=0.623$ and $b=0.443$. The memory factor is

$$L=0.377\times0.557=0.210,$$

and the periodic growth is

$$g^*=\frac{0.623\times0.443}{1-0.210}=0.349 .$$

To convert this to thickness, the film density and the molar mass of Al$_2$O$_3$ give 35.44 aluminium atoms per nm$^3$. A full exchange deposits $6.0/1.5=4.0$ aluminium atoms per nm$^2$, or $4.0/35.44=0.113$ nm. The periodic growth is thus $0.349\times0.113=0.039$ nm per cycle, or 0.39 Å.

Integrating the two rate equations numerically, cycle by cycle, gives these growths in nm, with extra digits kept to show the ratios:

| Cycle | OH start | Methyl start |
|---|---|---|
| 1 | 0.07031 | 0.00000 |
| 2 | 0.04591 | 0.03115 |
| 3 | 0.04079 | 0.03769 |
| 4 | 0.03971 | 0.03906 |
| 5 | 0.03949 | 0.03935 |

From the OH start the growth falls by 0.02440 nm and then by 0.00512 nm, a ratio of 0.210. From the methyl start it rises by 0.03115 nm and then by 0.00654 nm, again a ratio of 0.210. Successive changes must have this ratio, because each is a difference of two departures that are both multiplied by $L$ in a cycle. Three cycles reduce a departure to $L^3=0.0093$ of its initial size.

The periodic methyl fraction is $u^*=0.439$. The permanent offset from the OH start is therefore

$$\frac{0.623\times0.439}{0.790}\times0.113\ {\rm nm}=+0.039\ {\rm nm}.$$

For the methyl start, $u^*-u_0=-0.561$, and the offset is $-0.050$ nm. The lead of the first film over the second is 0.070 nm after one cycle, reaches 0.089 nm within a few cycles, and stays there however many cycles follow.

Q: Your single-site picture used probabilities. Can it be seen without the map?

A: Yes. I simulated 500,000 sites on two surfaces, one starting all OH and the other all methyl. Both received the same random reactive arrivals, with mean numbers $K_A$ and $K_B$ per site in the two doses. An arrival changed the site if its termination was the reactive one.

After one, two and three cycles, the fractions of sites that still differed were 0.2096, 0.0438 and 0.0092. The powers of $L$ are 0.2101, 0.0441 and 0.0093. For the first cycle the expected sampling scatter is $\sqrt{L(1-L)/500000}=0.0006$, so the difference of 0.0005 is no surprise.

Q: Suppose I lengthen only the water dose. Do I get the saturated film?

A: No. Make the water dose ten times longer and hold the precursor dose fixed. Then $K_B=5.85$, and $L$ falls to 0.0011: the surface forgets its start almost completely in one cycle. The growth rises from 0.039 to 0.070 nm per cycle, close to the limit $a\times0.113$ nm. It remains well below 0.113 nm because the precursor still misses 38% of the OH sites.

Within this model, a test for saturation must therefore lengthen both doses and look for a change in growth; lengthening them in turn also shows which one falls short. Watching for a steady growth rate is not enough.

Q: Now my main doubt. Molecules on a surface get in each other's way. Why should $a$ be independent of coverage?

A: In general it is not, and then the factor $(1-a)(1-b)$ loses its basis. Let the open fraction obey $dx/d\sigma=-r(x)$, where $\sigma$ is the exposure received so far, running from 0 to $K$. Separate the variables:

$$\int_{x_{\rm end}}^{x_{\rm start}}\frac{dx}{r(x)}=K .$$

Change the start slightly at fixed $K$. The integral must not change, so

$$\frac{dx_{\rm start}}{r(x_{\rm start})}-\frac{dx_{\rm end}}{r(x_{\rm end})}=0,
\qquad
\frac{dx_{\rm end}}{dx_{\rm start}}=\frac{r(x_{\rm end})}{r(x_{\rm start})}.$$

A small departure is multiplied in each dose by the final rate divided by the initial rate. The factor for the cycle is the product of the two ratios, evaluated at the periodic state. Passing from open OH to open methyl sites reverses the sign of the departure, but this happens twice per cycle.

For first-order kinetics, $r=x$, and the ratio is the unconverted fraction, as before. For second-order kinetics, $r=x^2$, and it is the square of that fraction. If $r$ increases with $x$, the ratio is below one and small departures shrink. If the reaction speeds up as sites are used, a departure can grow during that dose.

Q: Is the difference large enough to care about?

A: It can be. Keep the numerical values of $K_A$ and $K_B$, but make both reactions second order. At the resulting periodic state the product of the unconverted fractions is 0.478, found by numerical integration. The true local factor is $0.478^2=0.228$. Using the rule $(1-a)(1-b)$ with the fractions actually converted would overstate the memory per cycle about twofold. The factor 0.228 applies to small departures; for large ones the ratio itself varies with their size.

A milder case is crowding. Let methyl groups raise the barrier for precursor uptake, by 0.04 eV at full methyl coverage, so that

$$r_A(x)=x\,e^{-w(1-x)/k_BT},\qquad w=0.04\ {\rm eV},\quad k_BT=0.039\ {\rm eV}.$$

With the exposures held fixed and water kept first order, the growth falls by 19% relative to the ideal model, and the local factor rises from 0.210 to 0.234. The value of $w$ is an assumption chosen to be comparable with $k_BT$.

Q: Even without crowding, some sites may be slower than others.

A: If a site keeps its class from cycle to cycle, each class of sites has its own factor. If class $i$ has weight $w_i$ and factor $L_i$, the departure of the average methyl fraction is

$$\sum_i w_i\,(u_{i,0}-u_i^*)\,L_i^n .$$

This is a sum of geometric terms, and the largest $L_i$ present dominates in the end. Suppose that 20% of the sites react ten times more slowly with water. Their factor is $e^{-(0.975+0.0585)}=0.356$, against 0.210 for the rest. From an all-OH start, the average departure is multiplied by 0.26 in the first cycle and by 0.36 in late cycles. The growth is 17% below that of the uniform surface given the same doses. Fitting one factor to the first few cycles would miss the slow tail. These figures rest on fixed classes, which is an assumption on a surface that is renewed as it grows. If instead each newly formed methyl group is slow with probability 20%, the slow groups accumulate: the growth falls by 52% and the late factor is 0.88.

Q: My valves do not make square pulses either, and the gas must reach the wafer.

A: As long as the rate at a given coverage is proportional to the pressure, the shape of a pulse does not matter, only its area. Let the reactor pressure follow the inlet with a residence time $\tau$: $\tau\,dp/dt=p_{\rm in}-p$. Integrate from before the pulse until long after it. The left side gives zero, so $\int p\,dt=\int p_{\rm in}\,dt$. The slow rise and the long tail compensate each other. This balance leaves out the gas consumed by the surface, and so it holds only if the reactor volume per reactive area is large. With both gases consumed in a well-mixed reactor with $\tau=0.3$ s and 10 cm$^3$ of gas per cm$^2$ of reactive surface, the precursor pulse area falls by 9%, the growth by 5%, and the factor rises to about 0.26. With 3 cm$^3$ per cm$^2$ the growth falls by 16% and the factor is about 0.38.

The purge must be long enough for that tail to decay. When a dose of duration $t$ ends, $p=p_{\rm in}(1-e^{-t/\tau})$. Let $k$ now be the constant rate at the full inlet pressure of the pulse. After a purge of duration $t_p$, the exposure still to come is

$$K_{\rm left}=k\tau(1-e^{-t/\tau})e^{-t_p/\tau}.$$

For $\tau=0.3$ s and $t_p=3.0$ s, the leftovers of both reactants add up to about 0.02% of $g^*$, so overlap of the doses is negligible here.

For transport, let the precursor diffuse through a gas layer of thickness $\ell=1.0$ cm with diffusivity $D=150$ cm$^2$/s, a rough value for a carrier gas near 1 Torr. Equate the diffusive supply to the consumption at the surface, where the density is $n_s$ and far away it is $n_0$:

$$\frac{D}{\ell}(n_0-n_s)=s\,x\sqrt{\frac{k_BT}{2\pi M}}\,n_s
\quad\Rightarrow\quad
n_s=\frac{n_0}{1+\beta x},$$

with $\beta=(s\ell/D)\sqrt{k_BT/2\pi M}=0.061$. The uptake rate becomes $r_A=x/(1+\beta x)$. The growth drops by 0.7%, and the local factor becomes 0.219. Giving water the same layer raises the drop to about 1%.

Q: So how close is all this to a real alumina process?

A: The saturated value of 0.113 nm per cycle is near the rough 0.1 nm known for trimethylaluminium and water. It is no independent prediction, since the site density was chosen in that regime. The periodic value of 0.039 nm is far below typical operation because the doses were made too small on purpose. The reaction probabilities are rough, and real ones change with coverage. Sites may also differ from one another. With the values assumed here, crowding lowered the growth by 19%, slow sites of fixed class by 17% and diffusion of the precursor through the gas layer by 0.7%. Other assumed values would change these sizes, so they do not rank the effects in a real reactor.

Temperature threatens another assumption, the fixed number of sites. If OH groups are lost with a single barrier of 1.5 eV and an attempt rate of $10^{13}$ s$^{-1}$, the fraction lost in one purge is

$$1-\exp\left[-10^{13}\,{\rm s^{-1}}\;t_p\,e^{-1.5\,{\rm eV}/k_BT}\right].$$

This is 0.05% at 450 K but 42% at 550 K. Even the small figure accumulates: if lost sites were never replaced, the growth at 450 K would be 4% lower after 100 cycles and 31% lower after 1000. A real surface has a range of barriers, so these figures show the sensitivity, not a measured loss. Where such loss matters, or where growth begins on a foreign substrate whose site density changes as it is covered, the map needs a second variable for the number of sites. The single factor $(1-a)(1-b)$ then no longer describes the whole evolution, and growth can stay steady only if lost sites are replaced.
